# The Discrete Keldysh Integral for One Fermion Level and Its Corner Element

An isolated fermion level has the Hamiltonian $H=\varepsilon c^\dagger c$, with $\varepsilon$ measured from the chemical potential. Its initial state is

$$\rho=(1-n)|0\rangle\langle0|+n|1\rangle\langle1|,\qquad |1\rangle=c^\dagger|0\rangle,\qquad 0\le n<1 .$$

The state evolves from time $0$ to $T$ and back. Each branch carries $N$ time points with spacing $\delta=T/(N-1)$. Indices $1,\dots,N$ run forward from $0$ to $T$, and indices $N+1,\dots,2N$ run backward from $T$ to $0$, so points $N$ and $N+1$ share the time $T$. The evolution from point $j$ to point $j+1$ is

$$U_j=|0\rangle\langle0|+h_j|1\rangle\langle1|,\qquad h_j=\begin{cases}e^{-i\varepsilon\delta/\hbar}&j<N\\1&j=N\\e^{+i\varepsilon\delta/\hbar}&j>N.\end{cases}$$

The partition function of the closed contour is $Z=\mathrm{Tr}[U_{2N-1}\cdots U_1\,\rho]$.

The numerical example takes round model parameters: $\varepsilon=20$ meV, a thermal state at 300 K, $T=20$ fs and $N=3$.

## (a) Coherent states

**Define fermionic coherent states. Find the matrix elements of a diagonal operator, the resolution of the identity, and a formula for the trace.**

Let $\psi,\bar\psi$ be independent Grassmann numbers. They anticommute with each other and with $c,c^\dagger$, and they commute with $|0\rangle$. Define

$$|\psi\rangle=|0\rangle-\psi|1\rangle=|0\rangle+|1\rangle\psi,\qquad \langle\psi|=\langle0|+\bar\psi\langle1| .$$

The two forms of the ket agree because $\psi c^\dagger|0\rangle=-c^\dagger|0\rangle\psi$. The ket is an eigenstate of $c$:

$$c|\psi\rangle=-c\,\psi|1\rangle=\psi\,c|1\rangle=\psi|0\rangle=\psi|\psi\rangle,$$

where the last step uses $\psi^2=0$. Similarly, $\langle\psi|c^\dagger=\bar\psi\langle0|=\langle\psi|\bar\psi$.

For $O=O_{00}|0\rangle\langle0|+O_{11}|1\rangle\langle1|$ the definitions give

$$\langle\psi|O|\psi'\rangle=O_{00}+O_{11}\bar\psi\psi' .\tag{1}$$

Berezin integration obeys $\int d\psi\,1=0$ and $\int d\psi\,\psi=1$, with the inner integral done first. Hence $\int d\bar\psi\,d\psi\;\psi\bar\psi=1$ and $\int d\bar\psi\,d\psi\;\bar\psi\psi=-1$. Now expand

$$e^{-\bar\psi\psi}|\psi\rangle\langle\psi|=(1-\bar\psi\psi)\big(|0\rangle\langle0|+|0\rangle\bar\psi\langle1|+|1\rangle\psi\langle0|+|1\rangle\psi\bar\psi\langle1|\big).$$

Only terms containing both variables survive integration. They are $-\bar\psi\psi|0\rangle\langle0|$ and $|1\rangle\psi\bar\psi\langle1|$, each with weight $+1$, so

$$\int d\bar\psi\,d\psi\;e^{-\bar\psi\psi}|\psi\rangle\langle\psi|=1 .\tag{2}$$

For the trace, try a ket of reversed sign:

$$\int d\bar\psi\,d\psi\,e^{-\bar\psi\psi}\langle\psi|O|{-\psi}\rangle=\int d\bar\psi\,d\psi\,(1-\bar\psi\psi)(O_{00}-O_{11}\bar\psi\psi)=O_{00}+O_{11}=\mathrm{Tr}\,O .\tag{3}$$

Without the reversal the result would be $O_{00}-O_{11}$. The trace therefore requires a relative sign between bra and ket, which is placed in the ket here.

## (b) The contour integral

**Write $Z$ as a Gaussian Grassmann integral and give its matrix. Where does $n$ enter?**

Use (3) with the variable $\psi_{2N}$, and insert (2) with $\psi_1,\dots,\psi_{2N-1}$ between the factors of $U_{2N-1}\cdots U_1\rho$. The integrand becomes

$$e^{-\sum_j\bar\psi_j\psi_j}\;\prod_{j=1}^{2N-1}\langle\psi_{j+1}|U_j|\psi_j\rangle\;\langle\psi_1|\rho|{-\psi_{2N}}\rangle .$$

By (1), and because $(\bar\psi\psi')^2=0$, each evolution factor is $1+h_j\bar\psi_{j+1}\psi_j=e^{h_j\bar\psi_{j+1}\psi_j}$. The density matrix gives

$$\langle\psi_1|\rho|{-\psi_{2N}}\rangle=(1-n)-n\bar\psi_1\psi_{2N}=(1-n)\,e^{-\kappa\bar\psi_1\psi_{2N}},\qquad \kappa=\frac{n}{1-n}.$$

Collecting the exponents,

$$Z=(1-n)\int\prod_{j=1}^{2N}d\bar\psi_j\,d\psi_j\;e^{-\bar\psi M\psi},\qquad M_{jj}=1,\quad M_{j+1,j}=-h_j,\quad M_{1,2N}=+\kappa .\tag{4}$$

For $N=2$, with $h_\mp=e^{\mp i\varepsilon\delta/\hbar}$,

$$M=\begin{pmatrix}1&0&0&\kappa\\-h_-&1&0&0\\0&-1&1&0\\0&0&-h_+&1\end{pmatrix}.$$

Writing the weight as $e^{iS}$ with $S=\bar\psi G^{-1}\psi$ gives $iG^{-1}=-M$, or $G^{-1}=iM$. The initial state enters the inverse propagator through the single corner element $i\kappa$. The prefactor $1-n$ also depends on the state, but it cancels from normalised averages.

For a thermal state, $\kappa=e^{-\varepsilon/k_BT_{\rm th}}$, where $T_{\rm th}$ is the temperature. In the example $k_BT_{\rm th}=25.85$ meV, so

$$\kappa=e^{-20/25.85}=0.4613,\qquad n=\frac{\kappa}{1+\kappa}=\frac{0.4613}{1.4613}=0.3157 .$$

The corner is the ratio of the two occupation probabilities. It approaches $n$ itself when $n\ll1$, and it diverges as $n\to1$. A full level is therefore reached as a limit, taken after the prefactor has been combined with the integral.

## (c) The partition function

**Evaluate $Z$ for the given step factors. Then replace them by $1\mp i\varepsilon\delta/\hbar$ and find what changes.**

To evaluate the integral, set $\chi=M\psi$. Since $\chi_1\cdots\chi_{2N}=\det M\,\psi_1\cdots\psi_{2N}$, the Grassmann measure changes by $\det M$, not by its inverse. The remaining integral is $\prod_j\int d\bar\psi_jd\chi_j(1-\bar\psi_j\chi_j)=1$. Hence $Z=(1-n)\det M$.

Expand the determinant along the first row, which has two entries:

- The entry $1$ multiplies a lower triangular minor with unit diagonal. It contributes $1$.
- The corner $\kappa$ carries the sign $(-1)^{1+2N}=-1$. Its minor is upper triangular with diagonal $-h_1,\dots,-h_{2N-1}$, so it equals $(-1)^{2N-1}\prod_jh_j=-\prod_jh_j$. The two minus signs cancel.

With $\Pi=\prod_jh_j$,

$$\det M=1+\kappa\Pi,\qquad Z=1-n+n\Pi .\tag{5}$$

The $N-1$ forward phases cancel the $N-1$ backward phases, so $\Pi=1$ and $Z=1$ at every $N$. In the example, $\det M=1.4613$ and $Z=0.6843\times1.4613=1.000$.

The cancellation also holds for a time-dependent $\varepsilon(t)$ if both branches use the same energy on each time step. It expresses $U^\dagger U=1$ together with $\mathrm{Tr}\rho=1$.

For linearised factors, let $\theta=\varepsilon T/\hbar$, so that each step has the phase $\theta/(N-1)$. A forward and a backward factor multiply to

$$\left(1-\frac{i\theta}{N-1}\right)\left(1+\frac{i\theta}{N-1}\right)=1+\frac{\theta^2}{(N-1)^2},$$

and therefore

$$Z-1=n\left[\left(1+\frac{\theta^2}{(N-1)^2}\right)^{N-1}-1\right]=\frac{n\theta^2}{N-1}+O\big((N-1)^{-2}\big)\tag{6}$$

at fixed $\theta$. The linearised steps are not unitary, and the return does not quite undo the outward journey. Normalisation is recovered as $N\to\infty$. For $n$ of order one, a small error requires $N\gg\theta^2$.

Here $\theta=0.6077$, and the predicted limit of $(Z-1)(N-1)$ is $0.3157\times0.6077^2=0.1166$. The linearised $Z$ is $1.0610$ for $N=3$, $1.0119$ for $N=11$ and $1.0001$ for $N=1001$. At $N=1001$ the scaled error is $0.11661$, against a limit of $0.11659$. The next binomial term gives a relative correction of about $\theta^2/[2(N-1)]\approx2\times10^{-4}$, which accounts for the difference.

## (d) Inverting the matrix

**Find every correlator $\langle\psi_i\bar\psi_j\rangle$. How does one corner element affect them?**

In the variables $\chi=M\psi$ the weight factorises, so $\langle\chi_k\bar\psi_j\rangle=\delta_{kj}$. Since $\psi_i=\sum_k(M^{-1})_{ik}\chi_k$,

$$\langle\psi_i\bar\psi_j\rangle=(M^{-1})_{ij}=iG_{ij}.$$

Split off the corner: $M=L+\kappa e_1e_{2N}^{\mathsf T}$, where $L$ is lower bidiagonal and $e_k$ is a unit column. Define the accumulated factor $u_i=\prod_{k<i}h_k$, with $u_1=1$. The equation $Lx=e_j$ reads $x_i-h_{i-1}x_{i-1}=\delta_{ij}$. Its solution vanishes for $i<j$, starts at $1$ for $i=j$, and then gains one factor $h$ per step:

$$(L^{-1})_{ij}=\Theta_{ij}\frac{u_i}{u_j},\qquad \Theta_{ij}=\begin{cases}1&i\ge j\\0&i<j.\end{cases}$$

With the corner present, $Mx=e_j$ becomes $Lx=e_j-\kappa e_1x_{2N}$, or

$$x_i=\Theta_{ij}\frac{u_i}{u_j}-\kappa u_i\,x_{2N}.\tag{7}$$

Setting $i=2N$ and using $u_{2N}=\Pi$ gives $x_{2N}(1+\kappa\Pi)=\Pi/u_j$. Inserting this in (7),

$$(M^{-1})_{ij}=\frac{u_i}{u_j}\left[\Theta_{ij}-\frac{\kappa\Pi}{1+\kappa\Pi}\right].\tag{8}$$

For the exact step factors $\Pi=1$, and the fraction is $\kappa/(1+\kappa)=n$. The phase accumulated up to point $i$ depends on its physical time alone, because the backward branch undoes the forward phases: $u_i=e^{-i\varepsilon t_i/\hbar}$. Thus

$$iG_{ij}=\langle\psi_i\bar\psi_j\rangle=e^{-i\varepsilon(t_i-t_j)/\hbar}\,[\Theta_{ij}-n].\tag{9}$$

The corner occupies one place in $G^{-1}$, but $n$ appears in every element of $G$. Equation (7) shows why: the corner feeds the amplitude at the last point into the first point, and $L^{-1}$ then carries it along the whole contour.

In the example the phase per step is $0.3039$ rad and $h_-=0.9542-0.2992i$. Equation (9) gives

$$\langle\psi_2\bar\psi_1\rangle=(1-n)h_-=0.6843\,(0.9542-0.2992i)=0.6530-0.2047i,$$

$$\langle\psi_1\bar\psi_2\rangle=-n\,h_-^*=-0.3157\,(0.9542+0.2992i)=-0.3012-0.0945i .$$

The signs and orderings in (4) were also tested by multiplying out the Grassmann integral term by term for $N=3$, with unequal phases on the two branches. All 36 correlators, before division by $Z$, agree with direct traces over $|0\rangle$ and $|1\rangle$ within $10^{-12}$.

## (e) Green's functions and operator order

**Identify the lesser, greater, time-ordered and anti-time-ordered functions. Which correlator gives the occupation, and what happens at coincident indices?**

Let $a,b=1,\dots,N$ label physical times. Time $t_a$ has forward index $a$ and backward index $\bar a=2N+1-a$. Write $E_{ab}=e^{-i\varepsilon(t_a-t_b)/\hbar}$. Every backward index exceeds every forward index, so (9) gives

$$G^<_{ab}=G_{a\bar b}=i\,n\,E_{ab},\qquad G^>_{ab}=G_{\bar ab}=-i(1-n)E_{ab}.$$

When both points lie on the same branch,

$$G^T_{ab}=G_{ab}=-i[\Theta_{ab}-n]E_{ab},\qquad G^{\tilde T}_{ab}=G_{\bar a\bar b}=-i[\Theta_{ba}-n]E_{ab},$$

because $\bar a\ge\bar b$ means $a\le b$.

The eigenvalue relations of part (a) translate these functions into operators: $\psi_i$ stands for $c$ at point $i$, and $\bar\psi_j$ for $c^\dagger$ at point $j$. Later contour points stand further left in the trace. If $j$ is later than $i$, the trace contains $c^\dagger$ to the left of $c$ and produces $\bar\psi_j\psi_i=-\psi_i\bar\psi_j$. The occupation can therefore be read across the turn of the contour:

$$\langle\bar\psi_{N+1}\psi_N\rangle=-\langle\psi_N\bar\psi_{N+1}\rangle=n=0.3157 .$$

At coincident indices the inserted operator is $c|\psi_j\rangle\langle\psi_j|c^\dagger=|\psi_j\rangle\psi_j\bar\psi_j\langle\psi_j|$. Integration turns it into $cc^\dagger$, so

$$\langle\psi_j\bar\psi_j\rangle=1-n=0.6843 .$$

Consequently $\langle\bar\psi_j\psi_j\rangle=n-1$, which is not the occupation. To read the occupation, place $\bar\psi$ at a later contour point than $\psi$ and remove any phase accumulated between the two. The next point is the closest choice.

The same detail appears in the sum of the four functions:

$$G^T+G^{\tilde T}-G^>-G^<=-iE_{ab}\big[\Theta_{ab}+\Theta_{ba}-2n-(1-n)+n\big]=-i\delta_{ab},$$

since $\Theta_{ab}+\Theta_{ba}=1+\delta_{ab}$ and $E_{aa}=1$. In a time integral of a smooth function $f$, this diagonal contributes $\delta\sum_b(-i\delta_{ab})f_b=-i\delta f_a$, which vanishes as $\delta\to0$. The continuum identity with zero on the right is therefore adequate under such integrals. An expression evaluated at coincident times still needs the grid rule.

## (f) Testing the corner

**What do $Z$ and $G$ become if the corner is dropped, or given the wrong sign? How can $Z$ reveal $n$ although its value is one?**

Without the corner, $\det M=1$. Keeping the prefactor gives $Z=1-n=0.6843$, the probability that the level is empty. The inverse is $L^{-1}$, so $iG_{ij}=\Theta_{ij}u_i/u_j$. This is (9) with $n=0$: the matrix describes an empty level, and the occupation read at the turn is zero.

If the integral is instead normalised by its own determinant, $Z$ equals one for every corner that leaves the determinant non-zero. A correct norm is then no evidence that the initial state has been included correctly.

With corner $-\kappa$, equation (5) gives

$$Z=(1-n)(1-\kappa)=1-2n=0.3686 .$$

This is $\mathrm{Tr}[(-1)^{c^\dagger c}\rho]$, the quantity obtained when the sign reversal in (3) is omitted. At $n=1/2$ it vanishes, and $M$ has no inverse.

To make $Z$ sensitive to the occupation, give the forward branch an extra phase $\varphi$ that the backward branch does not undo. Then $\Pi=e^{-i\varphi}$ and

$$Z(\varphi)=1-n+n\,e^{-i\varphi},\qquad i\frac{\partial Z}{\partial\varphi}\bigg|_{\varphi=0}=i(-i)n=n .\tag{10}$$

The empty state contributes no phase and the full state contributes $e^{-i\varphi}$, so $Z(\varphi)$ is the average of $e^{-i\varphi c^\dagger c}$. For $\varphi=0.5$ rad,

$$Z=0.6843+0.3157\,(\cos0.5-i\sin0.5)=0.9614-0.1514i .$$

A numerical derivative at $\varphi=0$ returns $n=0.3157$. The value $Z(0)=1$ is the sum of the probabilities, while the slope separates them. An energy shift applied equally on both branches gives $e^{-i\varphi}$ forward and $e^{+i\varphi}$ backward; it cancels from $\Pi$ and reveals nothing.

## (g) The rotated propagator and the continuum

**Form the retarded, advanced and Keldysh functions on the time grid. Where is the occupation in the inverse of their block matrix, and what remains of it in the continuum operator?**

In the continuum, the Keldysh rotation takes sums and differences of the four functions of part (e) and arranges them in a block matrix with one zero block. That block is proportional to $G^T+G^{\tilde T}-G^>-G^<$, which on the grid is $-i\delta_{ab}$ instead of zero. An exact rotation of the grid propagator would therefore differ from the continuum form at coincident times. Here the zero block is kept as part of the definition, the diagonal is included in the retarded function, and the other blocks are built from

$$G^R_{ab}=\Theta_{ab}(G^>_{ab}-G^<_{ab})=-i\Theta_{ab}E_{ab},\qquad G^A=(G^R)^\dagger,$$

$$G^K_{ab}=G^>_{ab}+G^<_{ab}=-i(1-2n)E_{ab}.$$

The coefficients in $G^R$ combine as $-i(1-n)-in=-i$, so the retarded function does not contain $n$. It combines the amplitude for adding a particle, with weight $1-n$, and the amplitude for removing one, with weight $n$. Both carry the same phase, and the weights sum to one.

Let $B$ be the $N\times N$ forward block of $L$, with unit diagonal and $-h_-$ below it. Then $(B^{-1})_{ab}=\Theta_{ab}E_{ab}$, and hence

$$(G^R)^{-1}=iB,\qquad (G^A)^{-1}=-iB^\dagger .$$

Let $v$ be the column with $v_a=e^{-i\varepsilon t_a/\hbar}$. Then $E=vv^\dagger$ and $G^K=-i(1-2n)vv^\dagger$. The block inverse is

$$\begin{pmatrix}G^R&G^K\\0&G^A\end{pmatrix}^{-1}=\begin{pmatrix}(G^R)^{-1}&-(G^R)^{-1}G^K(G^A)^{-1}\\0&(G^A)^{-1}\end{pmatrix},$$

as multiplication confirms. Its Keldysh block is

$$-(iB)\big[-i(1-2n)vv^\dagger\big](-iB^\dagger)=i(1-2n)\,(Bv)(Bv)^\dagger .$$

The first component of $Bv$ is $v_1=1$. Each later component is $v_a-h_-v_{a-1}=0$, because $v$ solves the equation of motion. So $Bv=e_1$, and

$$-(G^R)^{-1}G^K(G^A)^{-1}=i(1-2n)\,e_1e_1^{\mathsf T}.\tag{11}$$

In this block form the occupation again sits in one element, which belongs to the initial time. The same is true of the corner of $M$, which joins points $1$ and $2N$, both at time $0$. In the example the Keldysh element in (11) is $0.3686\,i$. This element vanishes at $n=1/2$, where the two states are equally likely, and changes sign when the level is more than half full. The single element relies on the choice $\Theta_{aa}=1$ in $G^R$, which makes $(G^R)^{-1}$ the bidiagonal $iB$. With a diagonal weight of $1/2$ the Keldysh block of the inverse is spread over the grid, and an exact rotation of $iM$ places $n$ in four elements, one in each block, all at the initial time. With the choice made here, $G^R-G^A$ equals $G^>-G^<$ only off the diagonal: on it the two are $-2i$ and $-i$.

For a smooth function $f(t)$ and small $\delta$, away from the first point,

$$(iBf)_a=i\big(f_a-e^{-i\varepsilon\delta/\hbar}f_{a-1}\big)\approx i\delta\left(\partial_t+\frac{i\varepsilon}{\hbar}\right)f=\frac{\delta}{\hbar}\,(i\hbar\partial_t-\varepsilon)f .$$

The bulk operator $i\hbar\partial_t-\varepsilon$ contains no $n$. It fixes $G^K$ up to a solution of the homogeneous equations in both times, $C\,e^{-i\varepsilon(t-t')/\hbar}$, and cannot determine $C$. The boundary element supplies $C=-i(1-2n)$. A continuum action written with the bulk operator alone is therefore incomplete until this initial condition is added.

These closed forms rely on a quadratic Hamiltonian for one isolated level. With interactions the integral is no longer a single determinant, although $\mathrm{Tr}[U^\dagger U\rho]=1$ still holds for unitary evolution. The numerical output lists the values used here.

## Values computed for the example and the checks

```
Level energy above chemical potential: 20.0 meV
Temperature: 300.0 K
Thermal energy: 25.8520 meV
Time window: 20.0 fs
Time points per branch: 3
Time step: 10.0 fs
Phase per step: 0.303853 rad
Phase over window: 0.607707 rad
Occupation n: 0.315693 (dimensionless)
Corner kappa of M: 0.461333 (dimensionless)
Forward step factor: 0.954191 -0.299199i (dimensionless)
Backward step factor: 0.954191 +0.299199i (dimensionless)
det M: 1.461333 +0.000000i (dimensionless)
Z, exact steps: 1.000000 +0.000000i (dimensionless)
Correlators <psi_i psibar_j>, points numbered from 1:
  i=1, j=1: 0.684307 +0.000000i (dimensionless)
  i=2, j=1: 0.652959 -0.204744i (dimensionless)
  i=1, j=2: -0.301232 -0.094455i (dimensionless)
  i=3, j=4: -0.315693 +0.000000i (dimensionless)
  i=4, j=3: 0.684307 +0.000000i (dimensionless)
  i=1, j=6: -0.315693 +0.000000i (dimensionless)
  i=6, j=1: 0.684307 +0.000000i (dimensionless)
Occupation read at the turn: 0.315693 +0.000000i (dimensionless)
Z without corner: 0.684307 +0.000000i (dimensionless)
Occupation without corner: 0.000000 +0.000000i (dimensionless)
Z with wrong corner sign: 0.368613 +0.000000i (dimensionless)
Initial-time Keldysh element of rotated inverse: 0.000000 +0.368613i (dimensionless)
Source phase: 0.5 rad
Z with source: 0.961354 -0.151351i (dimensionless)
Occupation from source derivative: 0.315693 +0.000000i (dimensionless)
Z, linearised, 3 points per branch: 1.060985 (dimensionless)
Z, linearised, 11 points per branch: 1.011854 (dimensionless)
Z, linearised, 101 points per branch: 1.001168 (dimensionless)
Z, linearised, 1001 points per branch: 1.000117 (dimensionless)
(Z-1)(N-1), linearised, N=1001: 0.116610 (dimensionless)
Predicted limit of (Z-1)(N-1): 0.116588 (dimensionless)
Largest Grassmann test error below 1e-12: True
```
